# Weak s–d mixing in linearly coordinated Cu⁺ and Ag⁺

## The problem

A Cu⁺ or Ag⁺ ion has a filled d shell and an empty s orbital above it. In several p-type oxides the ion sits between two oxygen neighbours on a straight line, taken here as the $z$ axis. The occupied $d_{z^2}$ orbital can then take up a little s character.

Take the energy needed to promote one electron from d to s in the free ion as the gap $\Delta$ between the two orbitals: $\Delta_{\rm Cu}=2.7$ eV and $\Delta_{\rm Ag}=4.9$ eV. Let the surroundings couple the two orbitals by the same real matrix element $V$ in both ions.

1. Which surroundings can supply $V$ at all? Treat the neighbours as negative point charges.
2. For $V\ll\Delta$, find the s amplitude, the s weight and the energy shift of the occupied orbital.
3. Show that the s weight is about three times larger in copper.
4. For $V=0.5$ eV, compare the perturbative weights with those of the full two-level problem. What happens to the ratio as $V$ grows?
5. Where does the mixing move the electron density?

The s *weight* is the probability of finding an electron of the occupied orbital in the s orbital. It is the square of the s *amplitude*, and the two have different copper-to-silver ratios.

## Hints

**Hint 1.** An s function is constant over the sphere and a d function is a pure $l=2$ function. Ask which part of the ligand potential can connect them.

**Hint 2.** Write the mixed orbital as $|d\rangle+c\,|s\rangle$ and project the eigenvalue equation on $|d\rangle$ and on $|s\rangle$. The energy shift is of second order in $V$, so it can be dropped beside $\Delta$.

**Hint 3.** In the ratio of two weights, the common coupling cancels.

**Hint 4.** The two-level problem leads to a quadratic equation. Express the weight through $x=V/\Delta$ and expand one order further.

**Hint 5.** The sign of $c$ decides whether the s function adds to the lobes of $d_{z^2}$ on the axis or to its ring in the plane.

## Full solution

### 1. Where the coupling comes from

In a free ion the potential is spherical. The functions s and d have different angular momentum, their angular parts are orthogonal, and $V=0$. The neighbours must supply the coupling.

Put one negative charge at distance $R$ on each side of the ion. Let $U_0>0$ be the repulsion energy between an electron and one such charge at separation $R$. For an electron at radius $r<R$ and polar angle $\theta$, the expansion of the inverse distance in Legendre polynomials gives

$$U=U_0\sum_l\left(\frac rR\right)^l\left[P_l(\cos\theta)+P_l(-\cos\theta)\right].$$

Since $P_l(-u)=(-1)^lP_l(u)$, odd terms cancel and even terms double. The angular functions are

$$Y_s=\frac{1}{\sqrt{4\pi}},\qquad Y_{z^2}=\sqrt{\frac{5}{4\pi}}\,P_2(\cos\theta).$$

Because Legendre polynomials of different order are orthogonal, the $l=2$ term alone survives between them. With $\int P_2^2\,d\Omega=4\pi/5$,

$$\int Y_s\,U\,Y_{z^2}\,d\Omega
=2U_0\left(\frac rR\right)^2\frac{\sqrt5}{4\pi}\,\frac{4\pi}{5}
=\frac{2U_0}{\sqrt5}\left(\frac rR\right)^2 .$$

At $r=R/2$ this is $0.2236\,U_0$, so linear coordination does couple s to $d_{z^2}$. The other four d functions vary with the azimuth $\varphi$ as $\cos\varphi$, $\sin\varphi$, $\cos2\varphi$ or $\sin2\varphi$. The potential does not depend on $\varphi$, and their integrals with it vanish.

Now place $N$ equal charges in directions $\mathbf u_k$ at the same distance. For an electron in direction $\mathbf n$, the $l=2$ part of the potential is proportional to

$$\sum_{k=1}^{N}\tfrac12\left[3(\mathbf u_k\cdot\mathbf n)^2-1\right].$$

For a regular octahedron or tetrahedron, $\sum_k u_{k,i}u_{k,j}=(N/3)\,\delta_{ij}$, as the components show directly. The sum becomes $\tfrac12[3\cdot N/3-N]=0$. In this point-charge model neither arrangement couples s to any of the five d functions.

The full $V$ also contains an integral over the radial functions. In an oxide, bonding through oxygen orbitals contributes as well. The point charges have served to find the angular selection rule; the size of $V$ is left as a parameter.

### 2. Amplitude, weight and energy shift

Measure energy from the $d_{z^2}$ level and take the two orbitals as orthonormal. In the basis $(|d\rangle,|s\rangle)$,

$$H=\begin{pmatrix}0&V\\V&\Delta\end{pmatrix}.$$

Insert $|\psi\rangle=|d\rangle+c\,|s\rangle$ into $H|\psi\rangle=E|\psi\rangle$. The two rows give

$$Vc=E,\qquad V+\Delta c=Ec .$$

The second row rearranges to $c=-V/(\Delta-E)$. For the mostly-d state $c$ is of first order in $V$, so by the first row $E$ is of second order. Dropping $E$ beside $\Delta$ gives, to leading order,

$$c=-\frac V\Delta,\qquad E=Vc=-\frac{V^2}{\Delta}.$$

Relative to the $d_{z^2}$ level in the same surroundings, the mixing moves the occupied level down, as expected for a state pushed by a higher one. The surroundings also shift the s and d levels directly, at first order in their potential. The model leaves these shifts out and keeps the free-ion gap. The normalized s weight is

$$w=\frac{c^2}{1+c^2}\simeq c^2=\left(\frac V\Delta\right)^2,$$

because the denominator changes the result only at order $V^4$.

### 3. The ratio

With equal $V$,

$$\frac{w_{\rm Cu}}{w_{\rm Ag}}
=\frac{V^2/\Delta_{\rm Cu}^2}{V^2/\Delta_{\rm Ag}^2}
=\left(\frac{\Delta_{\rm Ag}}{\Delta_{\rm Cu}}\right)^2
=\left(\frac{4.9}{2.7}\right)^2=3.29 .$$

This is the factor of about three. The energies are given to one decimal, so each could differ by 0.05 eV from its stated value. Pushing the two in opposite directions gives a range of 3.11 to 3.49, and the second decimal of 3.29 has no physical weight.

The amplitudes $V/\Delta$ and the energy shifts $V^2/\Delta$ each contain one power of $1/\Delta$. Their copper-to-silver ratio is $4.9/2.7=1.81$. The factor of three therefore belongs to the weight, and to neither of the other two quantities.

### 4. How weak must the coupling be?

For $V=0.5$ eV the expansion parameter $x=V/\Delta$ is $0.5/2.7=0.185$ in copper and $0.5/4.9=0.102$ in silver. The perturbative results are

- copper: $w=(0.5/2.7)^2=3.43\,\%$, $E=-0.25/2.7=-0.093$ eV;
- silver: $w=(0.5/4.9)^2=1.04\,\%$, $E=-0.25/4.9=-0.051$ eV.

For the full two-level result, substitute $c=E/V$ in the second row and multiply by $V$:

$$E^2-\Delta E-V^2=0,\qquad E=\tfrac12(\Delta-S),\qquad S=\sqrt{\Delta^2+4V^2}.$$

The minus sign selects the lower, mostly-d state. Its weight follows from $c=E/V$, with $V^2=E^2-\Delta E$ used in the denominator:

$$w=\frac{E^2}{V^2+E^2}=\frac{E^2}{2E^2-\Delta E}=\frac{E}{2E-\Delta}.$$

Since $2E-\Delta=-S$,

$$w=\frac{S-\Delta}{2S}=\frac12\left(1-\frac{\Delta}{\sqrt{\Delta^2+4V^2}}\right).$$

For copper, $S=\sqrt{2.7^2+1}=2.879$ eV and $w=3.11\,\%$. For silver, $S=\sqrt{4.9^2+1}=5.001$ eV and $w=1.01\,\%$. The ratio is 3.08 instead of 3.29. The level shifts become $-0.0896$ eV and $-0.0505$ eV, against $-0.0926$ eV and $-0.0510$ eV from perturbation theory.

The next order shows why copper is affected more. With $x=V/\Delta$,

$$\frac{1}{\sqrt{1+4x^2}}=1-2x^2+6x^4-\dots,\qquad w=x^2-3x^4+\dots$$

Relative to the leading term, the correction is $-3x^2$. That is about $-10\,\%$ for copper and $-3\,\%$ for silver, so to this order the ratio drops by about 7 %.

The ratio in fact falls at every step as the common $V$ is raised. To see this, set $u=\sqrt{1+4x^2}$, so that $w=\tfrac12(1-1/u)$. Since $du/dx=4x/u$, we have $dw/dx=2x/u^3$, and the logarithmic slope of the weight is

$$\frac{x}{w}\frac{dw}{dx}=\frac{4x^2}{u^2(u-1)}=\frac{u^2-1}{u^2(u-1)}=\frac1u+\frac1{u^2}.$$

This slope is 2 at weak coupling, which is the quadratic law, and it decreases as $x$ grows. Copper has the larger $x$ at any common $V$, so its weight grows more slowly in proportion than that of silver.

Solving the full expression numerically for the coupling at which the ratio equals 3 gives $V=0.60$ eV. For $V\gg\Delta$ both weights tend to one half and the ratio tends to 1: the gap no longer matters, and both orbitals are equal mixtures.

### 5. Where the electron goes

Take $V>0$, as in the angular integral above, and consider a radius where the s and d radial functions have equal values of the same sign. The amplitude $c$ is negative, so the occupied orbital is $d_{z^2}$ minus some s.

On the axis $P_2=1$, and the angular part of $d_{z^2}$ is $\sqrt5$ times that of s. In the equatorial plane $P_2=-\tfrac12$, and the factor is $-\sqrt5/2$. For copper at $V=0.5$ eV, the normalized amplitudes are $-0.176$ for s and $\sqrt{1-0.0311}=0.984$ for d. Relative to pure $d_{z^2}$, the density is

$$\text{on the axis:}\quad\frac{(0.984\sqrt5-0.176)^2}{5}=0.82,$$

$$\text{in the plane:}\quad\frac{(-0.984\sqrt5/2-0.176)^2}{5/4}=1.30 .$$

A weight of 3 % changes the local density by 18 % and 30 %, because the density contains a cross term linear in the amplitude. At such a radius the density falls on the line to the negative neighbours and rises in the ring between them. This does not carry over to every radius. A real 4s radial function has several nodes and the 3d function has none, so the cross term changes sign at each node. Where the s function is many times larger than the d function, its square can raise the density on the axis as well. Redefining the s orbital with the opposite sign reverses both $V$ and $c$, and leaves this density unchanged.

### The model beside real oxides

Linear O–Cu–O units occur in Cu₂O and in delafossites such as CuAlO₂, and silver delafossites contain linear O–Ag–O units. The coupling of 0.5 eV is a round model value, chosen to keep the mixing weak; it is not a measured property of these compounds.

In the solids the neighbours also shift the s and d levels by different amounts, and the resulting change of the gap need not be small beside $V$. In addition, the d levels mix with oxygen p levels and spread into bands. Neither the free-ion gap nor the equality of $V$ is therefore guaranteed. The changes tried in the second variation give ratios from 2.2 to 4.4. These are examples and not limits: a silver coupling 20 % smaller than that of copper would give 4.8.

Thermal promotion of electrons across the model gap is negligible. At 300 K, $kT=0.0259$ eV, and the Boltzmann factor for promotion across 2.7 eV is below $10^{-45}$. The s character comes from quantum mixing in the ground state, with no thermal excitation.

The result concerns orbital composition. It does not say that holes in a copper oxide are three times more mobile than in a silver oxide: mobility also depends on band dispersion and scattering, which this model does not contain.

## Variation 1: which promotion energy?

*The energies 2.7 and 4.9 eV belong to the lowest d⁹s terms, which are spin triplets. For the corresponding singlets, take the rough values 3.3 eV for Cu⁺ and 5.7 eV for Ag⁺. Does the choice matter?*

**Solution.** Consider the two electrons in $d_{z^2}$. Their spatial state $|dd\rangle$ is symmetric under exchange, so their spins form a singlet. The coupling acts on each electron in turn and does not touch spin:

$$|dd\rangle\;\to\;V\left(|sd\rangle+|ds\rangle\right)=\sqrt2\,V\,|S\rangle,\qquad |S\rangle=\frac{|sd\rangle+|ds\rangle}{\sqrt2}.$$

The triplet has the spatial part $(|sd\rangle-|ds\rangle)/\sqrt2$, and its matrix element is $(V-V)/\sqrt2=0$. The relevant gap is thus the singlet energy $\Delta_S$, as long as spin–orbit coupling, which mixes singlet and triplet, is left out.

The first-order amplitude of $|S\rangle$ is $-\sqrt2\,V/\Delta_S$. This configuration holds one s electron, so the s population of the pair is

$$n_s=2\left(\frac{V}{\Delta_S}\right)^2,$$

which is the one-electron weight counted twice, with $\Delta_S$ as the gap. The ratio becomes

$$\left(\frac{5.7}{3.3}\right)^2=3.0 .$$

For $V=0.5$ eV, one can diagonalize the two-electron Hamiltonian in the spatial configurations $dd$, $ds$, $sd$ and $ss$, with $ss$ placed at twice the triplet energy. This gives 0.044 s electrons per pair in copper and 0.015 in silver, a ratio of 2.9. The populations are smaller than with the triplet gaps, but the factor of about three survives, because both gaps rise and their quotient changes little.

## Variation 2: unequal coupling and shifted gaps

*Keep $V_{\rm Cu}=0.5$ eV. (a) Let the silver coupling be 20 % larger. (b) Return to equal couplings and shift both gaps by $+1$ eV or $-1$ eV, as a trial for the effect of the solid. What becomes of the ratio?*

**Solution.** (a) When the couplings differ they no longer cancel, and to leading order

$$\frac{w_{\rm Cu}}{w_{\rm Ag}}=\left(\frac{V_{\rm Cu}}{V_{\rm Ag}}\right)^2\left(\frac{\Delta_{\rm Ag}}{\Delta_{\rm Cu}}\right)^2=\frac{3.29}{1.2^2}=2.3 .$$

The full two-level formula gives 2.17. The advantage of copper vanishes when $V_{\rm Ag}/V_{\rm Cu}=\Delta_{\rm Ag}/\Delta_{\rm Cu}=1.81$. Within the two-level model this condition holds at any coupling strength, since the weight depends on $V/\Delta$ alone.

(b) A common shift $\delta$ leaves the difference of the gaps at 2.2 eV but changes their quotient:

$$\frac{\Delta_{\rm Ag}+\delta}{\Delta_{\rm Cu}+\delta}=1+\frac{2.2\ \text{eV}}{\Delta_{\rm Cu}+\delta}.$$

A positive $\delta$ brings the quotient closer to 1, and a negative one takes it further away. The full formula gives a weight ratio of 2.46 for $+1$ eV and 4.41 for $-1$ eV, against 3.08 without a shift. In the last case the copper gap is 1.7 eV and $x=0.29$, so the leading-order value $(3.9/1.7)^2=5.3$ is already a poor estimate.

The factor of three is therefore sensitive to both premises: equal couplings, and gaps close to those of the free ions.
